# Polarization Charge and Neutral Electron Slabs in Graded AlGaN: test program

```python
# Result under test: a graded polar alloy has bound charge -dP/dz, and electrons
# neutralize it in the interior of a sufficiently thick graded layer.
# z: growth axis [0001]; x: Al fraction; P: zero-field polarization;
# N: bound charge density / e; n: electron density; L: grading length;
# Ec0: band edge without electrostatic potential; phi: potential; E_F = 0.
# Internal units: nm, eV, V, densities in nm^-3, sheet densities in nm^-2.
import numpy as np
from scipy import constants as sc
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.special import ndtr

q = sc.e
eps_r, mass_ratio, x_max, barrier0 = 9.0, 0.2, 0.3, 1.0
P_gan, a, b = -0.03, 0.05, 0.02          # C/m^2
alpha, beta = 1.2, 0.8                   # eV
K = q / (eps_r * sc.epsilon_0) * 1e9     # e/epsilon in V nm
mass = mass_ratio * sc.m_e
t_kin = sc.hbar**2 / (2 * mass * q) * 1e18   # hbar^2/2m in eV nm^2
to_sheet = 1e-18 / q                     # C/m^2 -> nm^-2


def polarization(x):
    return P_gan - a * x - b * x**2


def band_edge(x):
    return alpha * x + beta * x**2


dP = polarization(0.0) - polarization(x_max)
S = dP * to_sheet
dEc = band_edge(x_max)


def composition(z, L, profile):
    s = np.clip(np.asarray(z, float) / L, 0, 1)
    if profile == "linear":
        return x_max * s
    if profile == "reversed":
        s = 1 - s
    return (-a + np.sqrt(a * a + 4 * b * s * dP)) / (2 * b)


def bound_density(z, L, profile, h=0.1):
    left = polarization(composition(z - h / 2, L, profile))
    right = polarization(composition(z + h / 2, L, profile))
    return (left - right) * to_sheet / h


# Fermi-Dirac integral of order 1/2, tabulated by quadrature
eta_grid = np.arange(-40, 80.01, 0.05)
u = np.arange(0, 11.5, 0.02)
table = np.array([np.sum(u**2 / (1 + np.exp(u**2 - y))) for y in eta_grid])
log_fd = CubicSpline(eta_grid, np.log(4 / np.sqrt(np.pi) * 0.02 * table))
log_fd_slope = log_fd.derivative()


def fermi(eta):
    c = np.clip(eta, -40, 80)
    value = np.exp(log_fd(c) + eta - c)
    return value, value * np.where(eta == c, log_fd_slope(c), 1.0)


def thermal(T):
    kT = sc.k * T / q
    Nc = 2 * (mass * sc.k * T / (2 * np.pi * sc.hbar**2))**1.5 * 1e-27
    return kT, Nc


def eta_of(density, T=300.0):
    Nc = thermal(T)[1]
    return brentq(lambda y: float(log_fd(y)) - np.log(density / Nc),
                  -39, 79, xtol=1e-13)


def solve(L, profile="uniform", barrier=barrier0, T=300.0, cap=0.0):
    """Nonlinear Poisson equation: zero field at bottom, pinned top surface."""
    h, buffer = 0.1, 150.0
    count = int(round((buffer + L + cap) / h)) + 1
    z = -buffer + h * np.arange(count)
    E0 = band_edge(composition(z, L, profile))
    N = bound_density(z, L, profile, h)
    kT, Nc = thermal(T)
    phi = E0 + 0.1
    phi[-1] = E0[-1] - barrier
    for _ in range(400):
        F, dF = fermi((phi - E0) / kT)
        res = K * (N - Nc * F)
        res[1:-1] += (phi[2:] - 2 * phi[1:-1] + phi[:-2]) / h**2
        res[0] += 2 * (phi[1] - phi[0]) / h**2
        res[-1] = 0
        band = np.zeros((3, count))
        band[0, 1:] = 1 / h**2
        band[0, 1] = 2 / h**2
        band[1] = -2 / h**2 - K * Nc * dF / kT
        band[2, :-1] = 1 / h**2
        band[1, -1], band[2, -2] = 1, 0
        step = solve_banded((1, 1), band, -res)
        phi += step
        if np.max(np.abs(step)) < 1e-8:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    n = Nc * fermi((phi - E0) / kT)[0]
    sheet = h * (n.sum() - 0.5 * (n[0] + n[-1]))
    return dict(z=z, phi=phi, Ec=E0 - phi, n=n, N=N, sheet=sheet, h=h, L=L)


def at(sol, key, z):
    return float(np.interp(z, sol["z"], sol[key]))


def neutral_width(sol):
    inside = (sol["z"] > 0) & (sol["z"] < sol["L"])
    ratio = sol["n"][inside] / sol["N"][inside]
    return sol["h"] * np.count_nonzero(np.abs(ratio - 1) < 0.05)


def depletion(L):
    """Depletion width and effective band bending from the first integral."""
    kT, Nc = thermal(300.0)
    N = S / L
    xi = -kT * eta_of(N)
    pressure = quad(lambda E: Nc * float(fermi(-E / kT)[0]), xi, barrier0,
                    epsabs=1e-12, limit=200)[0]
    V = barrier0 - xi - pressure / N
    return np.sqrt(2 * V / (K * N)), V, xi


def edge_slope(z, L):
    x = float(composition(z, L, "uniform"))
    return (alpha + 2 * beta * x) * dP / L / (a + 2 * b * x)


def subbands(sol, T=300.0):
    kT = thermal(T)[0]
    Ec, d = sol["Ec"][::2][1:-1], 2 * sol["h"]
    energy, psi = eigh_tridiagonal(Ec + 2 * t_kin / d**2,
                                   np.full(len(Ec) - 1, -t_kin / d**2),
                                   select="v",
                                   select_range=(Ec.min() - 1, 12 * kT))
    occ = kT / (2 * np.pi * t_kin) * np.log1p(np.exp(-energy / kT))
    density = (psi**2 / d) @ occ
    return sol["z"][::2][1:-1], density, occ[0] / occ.sum()


# Bound charge from explicit dipole sheets, smoothed over a few nanometres
cell, smooth, sheet_q = 0.26, 2.0, 1.0
zj = np.arange(0, 100, cell)
shift = polarization(composition(zj, 100, "linear")) * cell / sheet_q
for zc in (30.0, 50.0, 70.0):
    up, down = (zj + shift / 2 - zc) / smooth, (zj - shift / 2 - zc) / smooth
    gauss = (np.exp(-up**2 / 2) - np.exp(-down**2 / 2)).sum()
    rho_sheets = sheet_q * gauss / (smooth * np.sqrt(2 * np.pi))
    xc = x_max * zc / 100
    rho_formula = (a + 2 * b * xc) * x_max / 100
    assert abs(rho_sheets / rho_formula - 1) < 1e-3
    beyond = sheet_q * (ndtr(up) - ndtr(down)).sum()
    assert abs(beyond / polarization(xc) - 1) < 1e-3
    if zc == 50.0:
        rho_print = (rho_sheets * 1e9, rho_formula * 1e9)

# Main example: interior density, compensating field, cooling
kT, Nc = thermal(300.0)
L = 100.0
N0 = S / L
main = solve(L)
w, V, xi = depletion(L)
zm = round((L - w) / 2, 1)
n_mid = at(main, "n", zm)
field = -(at(main, "phi", zm + 1) - at(main, "phi", zm - 1)) / 2
assert abs(n_mid / N0 - 1) < 0.01
assert abs(field / -edge_slope(zm, L) - 1) < 0.02
cold = solve(L, T=100.0)
n_cold = at(cold, "n", zm)
assert abs(n_cold / N0 - 1) < 0.01

# Sheet density for several grading lengths
rows = []
for length in (10.0, 30.0, 100.0, 200.0):
    sol = main if length == L else solve(length)
    wl = depletion(length)[0]
    formula = S / length * (length - wl) + edge_slope(length, length) / K
    if length >= 30:
        assert abs(sol["sheet"] / formula - 1) < 0.015
    rows.append((length, wl, sol["sheet"], formula, neutral_width(sol)))

# Residual charge in the interior, for two composition profiles
residuals = []
for profile in ("uniform", "linear"):
    sol = solve(200.0, profile)
    z0, d = 78.0, 10.0

    def neutral_phi(z):
        return (float(band_edge(composition(z, 200.0, profile)))
                + kT * eta_of(float(bound_density(z, 200.0, profile))))

    predicted = (neutral_phi(z0 + d) - 2 * neutral_phi(z0)
                 + neutral_phi(z0 - d)) / d**2 / K
    computed = at(sol, "n", z0) - at(sol, "N", z0)
    assert abs(computed / predicted - 1) < 0.05
    residuals.append((profile, computed, predicted))


# Screening length from the decay of a change made at the surface
def screening(N):
    slope = Nc * float(fermi(eta_of(N))[1]) / kT
    return 1 / np.sqrt(K * slope)


one, two = solve(200.0), solve(200.0, barrier=0.9)
edge = 200.0 - depletion(200.0)[0]
change = [abs(at(one, "phi", edge - s) - at(two, "phi", edge - s))
          for s in (20.0, 40.0)]
lam_decay = 20.0 / np.log(change[0] / change[1])
lam_200 = screening(S / 200.0)
assert abs(lam_decay / lam_200 - 1) < 0.03

# Thin limits and reversed grading
L_min = brentq(lambda y: depletion(y)[0] - y, 3.0, 50.0)
L_on = 2 * (barrier0 - dEc) / (K * S)
thin = solve(3.0)
thin_formula = barrier0 - dEc - K * S * 3.0 / 2
assert abs(thin["Ec"][0] - thin_formula) < 0.01
assert thin["sheet"] < 0.01 * S
between = solve(7.0)
assert L_on < 7.0 < L_min and between["sheet"] > 10 * thin["sheet"]
assert neutral_width(between) < 0.2 * 7.0
wrong = solve(10.0, "reversed")
assert wrong["N"].min() < 0 and wrong["sheet"] < 1e-6 * S

# Quantum occupation in the computed potentials
zq, nq, share_graded = subbands(main)
nq_mid = float(np.interp(zm, zq, nq))
assert abs(nq_mid / N0 - 1) < 0.03
abrupt = solve(1.0, cap=25.0)
share_abrupt = subbands(abrupt)[2]
assert share_abrupt > 2 * share_graded

vol, area = 1e21, 1e14                   # nm^-3 -> cm^-3, nm^-2 -> cm^-2
print(f"P = {P_gan} - {a} x - {b} x^2 C/m^2; x_max = {x_max}")
print(f"Ec0 = {alpha} x + {beta} x^2 eV; barrier = {barrier0} eV")
print(f"eps_r = {eps_r}; mass = {mass_ratio} m_e; T = 300 K; L = {L} nm")
print(f"|Delta P| = {dP:.5f} C/m^2; S = {S*area:.4e} cm^-2")
print(f"Band-edge rise = {dEc:.4f} eV; kT = {kT*1000:.3f} meV")
print(f"Effective density of states Nc = {Nc*vol:.4e} cm^-3")
print(f"Dipole sheets at 50 nm: rho = {rho_print[0]:.5e} C/m^3")
print(f"-dP/dz at 50 nm: rho = {rho_print[1]:.5e} C/m^3")
print(f"Uniform bound density N = {N0*vol:.4e} cm^-3")
N_ends = [(a + 2*b*x) * x_max / L * to_sheet * vol for x in (0, x_max)]
print(f"Linear x: N from {N_ends[0]:.4e} to {N_ends[1]:.4e} cm^-3")
print(f"Uniform-N profile: x(L/2) = {float(composition(50, L, 'uniform')):.4f}")
print(f"Interior point z = {zm:.1f} nm; n at 300 K = {n_mid*vol:.4e} cm^-3")
print(f"n there at 100 K = {n_cold*vol:.4e} cm^-3")
print(f"Field there = {field*1000:.3f} MV/m")
print(f"-g/e there = {-edge_slope(zm, L)*1000:.3f} MV/m")
print(f"Slab Ec-EF: xi = {xi*1000:.2f} meV; V = {V:.4f} eV")
print(f"Screening length at L = 100 nm: {screening(N0):.3f} nm")
print(f"At L = 200 nm: decay {lam_decay:.3f}, formula {lam_200:.3f} nm")
print(f"Edge term eps*g(L)/e^2 = {edge_slope(L, L)/K*area:.4e} cm^-2")
spill = main["n"][main["z"] < 0].sum() * main["h"]
print(f"Electrons in buffer, L = 100 nm: {spill*area:.3e} cm^-2")
print("Neutral width below means |n/N - 1| < 0.05 in graded layer")
for length, wl, ns, formula, width in rows:
    print(f"L={length:.0f} nm: w={wl:.2f} nm, neutral width={width:.1f} nm")
    print(f"  n_s solver={ns*area:.4e}, formula={formula*area:.4e} cm^-2")
for profile, computed, predicted in residuals:
    print(f"n-N, {profile}, L=200 nm, z=78 nm: {computed*vol:.3e} cm^-3")
    print(f"  residual formula: {predicted*vol:.3e} cm^-3")
print(f"L_min = {L_min:.3f} nm; L_on = {L_on:.3f} nm")
print(f"L=3 nm: buffer Ec-EF = {thin['Ec'][0]:.4f} eV")
print(f"  empty-layer formula = {thin_formula:.4f} eV")
print(f"  n_s at L=3 nm = {thin['sheet']*area:.3e} cm^-2")
print(f"L=7 nm: n_s = {between['sheet']*area:.3e} cm^-2")
print(f"  neutral width at L=7 nm = {neutral_width(between):.1f} nm")
print(f"Reversed, L=10 nm: n_s = {wrong['sheet']*area:.2e} cm^-2")
print(f"Quantum density at interior point = {nq_mid*vol:.4e} cm^-3")
print(f"Lowest-subband share, graded 100 nm = {share_graded:.4f}")
print(f"Lowest-subband share, 1 nm grade + 25 nm cap = {share_abrupt:.4f}")
print(f"n_s of that near-abrupt junction = {abrupt['sheet']*area:.4e} cm^-2")
print("PASS")
```

Output:

```
P = -0.03 - 0.05 x - 0.02 x^2 C/m^2; x_max = 0.3
Ec0 = 1.2 x + 0.8 x^2 eV; barrier = 1.0 eV
eps_r = 9.0; mass = 0.2 m_e; T = 300 K; L = 100.0 nm
|Delta P| = 0.01680 C/m^2; S = 1.0486e+13 cm^-2
Band-edge rise = 0.4320 eV; kT = 25.852 meV
Effective density of states Nc = 2.2445e+18 cm^-3
Dipole sheets at 50 nm: rho = 1.68000e+05 C/m^3
-dP/dz at 50 nm: rho = 1.68000e+05 C/m^3
Uniform bound density N = 1.0486e+18 cm^-3
Linear x: N from 9.3623e+17 to 1.1609e+18 cm^-3
Uniform-N profile: x(L/2) = 0.1580
Interior point z = 34.9 nm; n at 300 K = 1.0512e+18 cm^-3
n there at 100 K = 1.0513e+18 cm^-3
Field there = -4.253 MV/m
-g/e there = -4.253 MV/m
Slab Ec-EF: xi = 15.43 meV; V = 0.9566 eV
Screening length at L = 100 nm: 3.776 nm
At L = 200 nm: decay 5.153, formula 5.151 nm
Edge term eps*g(L)/e^2 = 2.2642e+11 cm^-2
Electrons in buffer, L = 100 nm: 3.977e+11 cm^-2
Neutral width below means |n/N - 1| < 0.05 in graded layer
L=10 nm: w=9.91 nm, neutral width=0.0 nm
  n_s solver=2.2729e+12, formula=2.3621e+12 cm^-2
L=30 nm: w=16.81 nm, neutral width=3.2 nm
  n_s solver=5.3455e+12, formula=5.3658e+12 cm^-2
L=100 nm: w=30.12 nm, neutral width=51.7 nm
  n_s solver=7.5503e+12, formula=7.5534e+12 cm^-2
L=200 nm: w=42.18 nm, neutral width=131.5 nm
  n_s solver=8.3866e+12, formula=8.3876e+12 cm^-2
n-N, uniform, L=200 nm, z=78 nm: 6.754e+14 cm^-3
  residual formula: 6.754e+14 cm^-3
n-N, linear, L=200 nm, z=78 nm: 1.775e+15 cm^-3
  residual formula: 1.775e+15 cm^-3
L_min = 9.822 nm; L_on = 5.388 nm
L=3 nm: buffer Ec-EF = 0.2546 eV
  empty-layer formula = 0.2518 eV
  n_s at L=3 nm = 1.845e+09 cm^-2
L=7 nm: n_s = 1.100e+12 cm^-2
  neutral width at L=7 nm = 0.0 nm
Reversed, L=10 nm: n_s = 3.98e-07 cm^-2
Quantum density at interior point = 1.0516e+18 cm^-3
Lowest-subband share, graded 100 nm = 0.1240
Lowest-subband share, 1 nm grade + 25 nm cap = 0.8424
n_s of that near-abrupt junction = 8.7474e+12 cm^-2
PASS
```
